# Vannimenus–Budd sum rule for the density derivative of the surface energy

## Statement

A jellium half-space has the positive background density $n_+(x)=n_0$ for $x<0$ and $n_+(x)=0$ for $x>0$. Let $n(x)$ be the ground-state electron density and $\sigma(n_0)$ the surface energy per unit area. Then

$$
\boxed{\;\frac{d\sigma}{dn_0}=-\int_{-\infty}^{0}\left[v(x)-v(-\infty)\right]dx\;}
$$

Conventions:

- $v(x)$ is the electrostatic potential **energy of an electron** in the field of all electrons and the background. With $e>0$ it obeys $v''=(e^2/\varepsilon_0)(n_+-n)$.
- In terms of the electrostatic potential $\phi=-v/e$, the right-hand side reads $+e\int_{-\infty}^0[\phi(x)-\phi(-\infty)]\,dx$.
- $v$ excludes the exchange-correlation potential. From a Kohn–Sham effective potential $v_{\rm eff}$ of the Lang–Kohn type one therefore takes $v=v_{\rm eff}-v_{xc}$.
- $\varepsilon(n_0)$ is the energy per electron of uniform neutral jellium. A neutral slab of width $L$ has the energy per area

$$
E=L\,n_0\,\varepsilon(n_0)+2\sigma(n_0)+r(n_0,L),
$$

where $r\to0$ as $L\to\infty$. This defines $\sigma$.

Both derivations use a slab centred at $x=0$, with background edges at $x=\pm L/2$. The subscripts $m$ and $e$ mark the midplane and the edge. The limit $L\to\infty$ is taken last.

## First derivation: changing the density at fixed width

This route adds background and electrons together and uses the stationarity of the energy.

**Step 1. Energy functional.** Write the energy per area as

$$
E=F[n]+\frac12\int (n-n_+)\,v\,dx,\qquad
v(x)=-\frac{e^2}{2\varepsilon_0}\int |x-x'|\,[n(x')-n_+(x')]\,dx' .
$$

$F$ contains the kinetic and the exchange-correlation energy. It does not depend on $n_+$.

**Step 2. Stationarity.** At fixed electron number the ground-state density satisfies

$$
\frac{\delta F}{\delta n(x)}+v(x)=\mu .
$$

**Step 3. Neutral variation.** Let $n_0$ change by $\delta n_0$ at fixed $L$. Then $\delta n_+=\delta n_0$ inside the slab, and neutrality requires $\int\delta n\,dx=L\,\delta n_0$. The kernel of $v$ is symmetric, so the electrostatic energy changes by $\int v\,(\delta n-\delta n_+)\,dx$. Hence

$$
\delta E=\int\left(\frac{\delta F}{\delta n}+v\right)\delta n\,dx-\int v\,\delta n_+\,dx
=\mu L\,\delta n_0-\delta n_0\int_{-L/2}^{L/2}v\,dx .
$$

The response $\delta n(x)$ enters through its integral alone. A constant added to $v$ is added to $\mu$ as well and cancels.

**Step 4. Bulk condition.** At the midplane the electrons are in the bulk state, so

$$
\mu=\frac{d(n_0\varepsilon)}{dn_0}+v_m+\delta_L,\qquad L\,\delta_L\to0 .
$$

Insertion gives

$$
\frac{\partial E}{\partial n_0}=L\frac{d(n_0\varepsilon)}{dn_0}-\int_{-L/2}^{L/2}(v-v_m)\,dx+L\,\delta_L .
$$

**Step 5. Comparison.** The definition of $\sigma$ gives

$$
\frac{\partial E}{\partial n_0}=L\frac{d(n_0\varepsilon)}{dn_0}+2\frac{d\sigma}{dn_0}+\frac{\partial r}{\partial n_0}.
$$

The bulk terms cancel. As $L\to\infty$ the two remainders vanish, and each half of the slab contributes the half-space integral:

$$
2\frac{d\sigma}{dn_0}=-2\int_{-\infty}^{0}[v(x)-v(-\infty)]\,dx .
$$

Division by 2 gives the sum rule. $\square$

## Second derivation: stretching the background at fixed electron number

This route adds no electrons and needs no chemical potential. It uses the work done on the background and the balance of forces on the electrons.

**Step 1. Work.** Stretch the background slowly and uniformly from $L$ to $L+\delta L$. An element at $x$ moves by $x\,\delta L/L$, and $N=n_0L$ stays fixed. The electric force on the background per unit volume is $n_0\,dv/dx$, because the background charge is positive and $v$ belongs to a negative charge. The external agent works against this force:

$$
\frac{dE}{dL}=-\frac{n_0}{L}\int_{-L/2}^{L/2}x\,\frac{dv}{dx}\,dx .
$$

Integration by parts, with $v(L/2)=v(-L/2)=v_e$, gives

$$
\frac{dE}{dL}=-n_0(v_e-v_m)+\frac{n_0}{L}\int_{-L/2}^{L/2}(v-v_m)\,dx .
$$

**Step 2. Force balance.** Consider the electrons at $x>0$. The mean electrostatic force on them, per area, is $-\int_0^\infty n\,v'\,dx$. The electrons at $x<0$ push them outward with a pressure $p_m$, made up of momentum flux and exchange-correlation forces through the midplane. In a stationary state the sum is zero:

$$
p_m=\int_0^\infty n\,v'\,dx .
$$

By Poisson's equation,

$$
\int_0^\infty (n-n_+)\,v'\,dx=-\frac{\varepsilon_0}{2e^2}\Big[(v')^2\Big]_0^\infty=0 .
$$

Here $v'(0)=0$ by symmetry, and $v'(\infty)=0$ by neutrality. In the force integral $n$ may therefore be replaced by $n_+$:

$$
p_m=n_0\int_0^{L/2}v'\,dx=n_0(v_e-v_m).
$$

The midplane pressure is that of the bulk, $p_m=n_0^2\,d\varepsilon/dn_0+\eta_L$ with $L\,\eta_L\to0$. Thus

$$
n_0(v_e-v_m)=n_0^2\frac{d\varepsilon}{dn_0}+\eta_L .
$$

**Step 3. Energy along the same path.** At fixed $N$ one has $dn_0/dL=-n_0/L$. Differentiating $E=N\varepsilon+2\sigma+r$ gives

$$
\frac{dE}{dL}=-n_0^2\frac{d\varepsilon}{dn_0}-\frac{2n_0}{L}\frac{d\sigma}{dn_0}+\left(\frac{dr}{dL}\right)_N .
$$

**Step 4. Comparison.** Equate this to the work of Step 1 and insert Step 2. The terms $-n_0^2\,d\varepsilon/dn_0$ cancel. Multiplication by $-L/n_0$ leaves

$$
2\frac{d\sigma}{dn_0}=-\int_{-L/2}^{L/2}(v-v_m)\,dx+\frac{L}{n_0}\left[\eta_L+\left(\frac{dr}{dL}\right)_N\right].
$$

With $L(dr/dL)_N\to0$, the limit $L\to\infty$ gives the sum rule. $\square$

## What each route assumes

**Both routes** assume a ground state that is uniform parallel to the surface, a rigidly uniform background with sharp edges, and a neutral slab symmetric about its midplane. They also assume that $v-v_m$, integrated over half the slab, converges to the half-space integral.

**The first route** further assumes

- a functional $F[n]$ that is independent of the background and differentiable, and a density at which $E$ is stationary at fixed electron number;
- $\varepsilon$ and $\sigma$ taken from that same $F$;
- $L\,\delta_L\to0$ and $\partial r/\partial n_0\to0$ at fixed $L$.

These premises admit an approximate $F$. The sum rule then links the potential and the surface energy of that approximation. Self-consistent local-density potentials of the Lang–Kohn type are covered in this way.

**The second route** further assumes

- a displacement slow enough for the electrons to stay in their ground state, so that the work equals the change of $E$;
- exchange-correlation forces that are internal to the electron system, so that those within one half add to zero;
- $L\,\eta_L\to0$ and $L(dr/dL)_N\to0$ at fixed $N$.

## Integration from $r_s=6$ to $r_s=2$

Define $r_s$ by $n_0=3/(4\pi r_s^3a_0^3)$, with $a_0$ the Bohr radius, and write

$$
I(r_s)=\int_{-\infty}^0[v(x)-v(-\infty)]\,dx .
$$

Since $dn_0=-9\,dr_s/(4\pi a_0^3r_s^4)$, the sum rule integrates to

$$
\sigma(2)-\sigma(6)=-\frac{9}{4\pi a_0^3}\int_2^6\frac{I(r_s)}{r_s^4}\,dr_s .
$$

For Lang–Kohn potentials, $I$ is formed from $v_{\rm eff}-v_{xc}$ at each $r_s$. The potentials in this range fix the difference of surface energies; a given value of $\sigma(6)$ then yields $\sigma(2)$.

### A model with both sides computable

The Thomas–Fermi model of the half-space keeps the local kinetic energy and the electrostatic energy, and drops exchange and correlation. The numbers below belong to this model. Let

$$
E_F=\frac{\hbar^2(3\pi^2n_0)^{2/3}}{2m_e},\qquad
\lambda=\sqrt{\frac{\varepsilon_0E_F}{e^2n_0}},\qquad
\xi=\frac{x}{\lambda},\qquad w=\frac{\mu-v}{E_F}.
$$

Then $n=n_0w^{3/2}$, with $w\to1$ in the bulk. Poisson's equation is $w''=w^{3/2}-1$ inside and $w''=w^{3/2}$ outside. The first integrals are

$$
\tfrac12 w'^2=\tfrac25w^{5/2}-w+\tfrac35\ \ (\xi<0),\qquad
\tfrac12w'^2=\tfrac25w^{5/2}\ \ (\xi>0).
$$

Continuity of $w$ and $w'$ at the edge gives $w(0)=3/5$. With $w=s^2$ and $q(s)=\sqrt{\tfrac25(2s^3+4s^2+6s+3)}$, the inner slope is $|w'|=(1-s)\,q$, and

$$
I=E_F\lambda J,\qquad J=\int_{\sqrt{3/5}}^{1}\frac{2s(1+s)}{q(s)}\,ds=0.33245.
$$

The surface energy follows separately from the kinetic and field energies, $\sigma=n_0E_F\lambda S$:

$$
S=\int_{\sqrt{3/5}}^{1}2s\left[-\frac{3(1+s+s^2+s^3+s^4)}{5\,q}+\frac{(1-s)\,q}{2}\right]ds+\frac{\sqrt5}{2}\int_0^{3/5}w^{5/4}\,dw=−0.22163.
$$

Because $n_0E_F\lambda\propto n_0^{3/2}$, differentiation gives $d\sigma/dn_0=\tfrac32E_F\lambda S$. The sum rule therefore demands $S=-\tfrac23J$, and the right-hand side evaluates to $-0.22163$, in agreement with the direct energy.

In this model $I\propto r_s^{-3/2}$ and $\sigma\propto r_s^{-9/2}$:

| $r_s$ | $I$ (eV nm) | $\sigma$ (J/m²) |
|---|---|---|
| 6 | 0.0470 | −0.0374 |
| 5 | 0.0618 | −0.0850 |
| 4 | 0.0863 | −0.232 |
| 3 | 0.133 | −0.847 |
| 2 | 0.244 | −5.25 |

Integrating the potentials from $r_s=6$ to $r_s=2$ gives $\sigma(2)-\sigma(6)=-5.215$ J/m². The directly computed energies differ by $-5.215$ J/m².

### Integration from three potentials

With $z=\sqrt{n_0}$ the sum rule becomes $d\sigma=-2zI\,dz$. Simpson's rule between $z_6$ and $z_2$, with midpoint $z_c=(z_6+z_2)/2$, reads

$$
\sigma(2)-\sigma(6)\simeq-\frac{z_2-z_6}{3}\left[z_6I_6+4z_cI_c+z_2I_2\right].
$$

The midpoint lies at $r_s=2.82$. In the Thomas–Fermi model $I\propto z$, so the integrand is quadratic in $z$ and Simpson's rule integrates it without error. The three potentials give $-5.215$ J/m², the same difference as before.